# Fitting graphene transistor resistance: algorithm, parameter correlations and recovery from noise: a program that tests the result

```python
# Result under test: the graphene transistor curve
#   R(V) = Rc + L / (W e mu sqrt(n0^2 + ng^2)),   ng = C (V - VD) / e
# can be fitted for Rc (both contacts), mu (mobility), VD (neutrality voltage)
# and n0 (residual density); errors and correlations follow from the inverse
# of J^T J and depend on X = (sweep half-width) / v0, with v0 = e n0 / C.
# For a narrow symmetric sweep of N points with noise sigma the error of Rc
# tends to 35 sigma / (sqrt(N) X^4).
# Fit variables: theta = (Rc, ln A, VD, ln v0), A = L / (W C mu).
# SI units inside; printed values use engineering units.
import numpy as np
from scipy import constants as sc, integrate, optimize, special

e, hbar = sc.e, sc.hbar
L, W, t_ox, eps_r = 5e-6, 2e-6, 300e-9, 4.0
C = eps_r * sc.epsilon_0 / t_ox
RC, MU, VD, N0, SIGMA = 500.0, 0.5, 5.0, 5e15, 10.0
V0 = e * N0 / C
wide = np.linspace(-50, 50, 101)
narrow = VD + np.linspace(-6, 6, 101)
SIGN = np.array([1.0, -1.0, 1.0, 1.0])   # ln mu = -ln A + constant


def device(V, rc=RC, mu=MU, vd=VD, n0=N0, length=L, cap=C):
    ng = cap * (V - vd) / e
    return rc + length / (W * e * mu * np.sqrt(n0**2 + ng**2))


def curve(theta, V):
    rc, ln_a, vd, ln_v0 = theta
    a, v0, u = np.exp(ln_a), np.exp(ln_v0), V - vd
    q = np.sqrt(v0**2 + u**2)
    jac = np.column_stack([np.ones_like(V), a / q, a * u / q**3,
                           -a * v0**2 / q**3])
    return rc + a / q, jac


def first_guess(V, R):
    vd, best, guess = V[np.argmax(R)], np.inf, None
    for v0 in np.ptp(V) * np.geomspace(0.01, 2, 12):
        s = 1 / np.hypot(v0, V - vd)
        ds = s - s.mean()
        a = ds @ R / (ds @ ds)
        rc = R.mean() - a * s.mean()
        misfit = np.sum((R - rc - a * s)**2)
        if a > 0 and misfit < best:
            best, guess = misfit, np.array([rc, np.log(a), vd, np.log(v0)])
    return guess


def fit(V, R):
    theta = first_guess(V, R)
    for iteration in range(1, 301):
        model, jac = curve(theta, V)
        r, jac = (R - model) / SIGMA, jac / SIGMA
        step = np.linalg.lstsq(jac, r, rcond=None)[0]
        if np.linalg.norm(jac @ step) < 1e-7:
            return theta + step, np.linalg.inv(jac.T @ jac), r @ r, iteration
        factor = min(1.0, 1 / max(abs(step[1]), abs(step[3]), 1e-12))
        while True:
            trial = theta + factor * step
            rt = (R - curve(trial, V)[0]) / SIGMA
            if rt @ rt <= (r @ r) * (1 + 1e-12):
                break
            factor /= 2
            assert factor > 1e-10, "no descent"
        theta = trial
    raise AssertionError("fit did not converge")


def physical(theta, length=L):
    return np.array([theta[0], length / (W * C * np.exp(theta[1])),
                     theta[2], C * np.exp(theta[3]) / e])


def complex_step_jacobian(V):
    # derivatives of the physical formula for (Rc, ln mu, VD, ln n0)
    p0 = np.array([RC, np.log(MU), VD, np.log(N0)], dtype=complex)
    cols = []
    for k in range(4):
        p = p0.copy()
        p[k] += 1e-30j
        cols.append(device(V, p[0], np.exp(p[1]), p[2], np.exp(p[3])).imag
                    / 1e-30)
    return np.column_stack(cols)


def correlation(cov):
    d = np.sqrt(np.diag(cov))
    return cov / np.outer(d, d)


truth = np.array([RC, np.log(L / (W * C * MU)), VD, np.log(V0)])

# Derivatives and noise-free recovery
jac_a = curve(truth, wide)[1] * SIGN
jac_b = complex_step_jacobian(wide)
assert np.allclose(jac_a, jac_b, rtol=1e-9, atol=1e-9)
for V in (wide, narrow):
    assert np.allclose(physical(fit(V, device(V))[0]), [RC, MU, VD, N0],
                       rtol=1e-6)


# Closed-form errors for a symmetric sweep
def window(X):
    at, q = np.arctan(X), 1 + X**2
    m1, m2, m3 = np.arcsinh(X) / X, at / X, 1 / np.sqrt(q)
    m4 = (X / (2 * q) + at / 2) / X
    m6 = (X / (4 * q**2) + 3 * X / (8 * q) + 3 * at / 8) / X
    inv = np.linalg.inv(np.array([[1, m1, m3], [m1, m2, m4], [m3, m4, m6]]))
    c = correlation(inv)
    return np.array([np.sqrt(inv[0, 0]), -c[0, 1], -c[0, 2], c[1, 2]])


for X in (1.0, 3.0, 10.0):
    M = 4000
    V = VD + X * V0 * (2 * np.arange(M) + 1 - M) / M
    J = complex_step_jacobian(V)
    cov = np.linalg.inv(J.T @ J / M)
    c = correlation(cov)
    dense = [np.sqrt(cov[0, 0]), c[0, 1], c[0, 3], c[1, 3]]
    assert np.allclose(dense, window(X), rtol=1e-3, atol=1e-4)
    assert abs(c[0, 2]) < 1e-6 and abs(c[1, 2]) < 1e-6


# Narrow-sweep law by numerical projection
def scaled_narrow_error(X):
    z, w = np.polynomial.legendre.leggauss(40)
    x, root = X * (z + 1) / 2, np.sqrt(w / 2)
    s = 1 / np.sqrt(1 + x**2)
    basis = np.column_stack([s, s**3]) * root[:, None]
    rest = root - basis @ np.linalg.lstsq(basis, root, rcond=None)[0]
    return X**4 / np.linalg.norm(rest)


law = (4 * scaled_narrow_error(0.05) - scaled_narrow_error(0.1)) / 3
assert abs(law / 35 - 1) < 1e-3

# One noisy sweep, checked with a separate optimizer
rng = np.random.default_rng(12345)
sample = device(wide) + SIGMA * rng.standard_normal(wide.size)
th, cov_one, chi_one, iterations = fit(wide, sample)
one, err = physical(th), np.sqrt(np.diag(cov_one))
other = optimize.least_squares(
    lambda p: (device(wide, 100 * p[0], p[1], p[2], 1e15 * p[3]) - sample)
    / SIGMA, [2, 0.3, 2, 8], jac="3-point", x_scale=[1, 0.1, 1, 1],
    xtol=1e-13, ftol=1e-15, gtol=1e-13).x
other = np.array([100 * other[0], other[1], other[2], 1e15 * abs(other[3])])
err_phys = err * np.array([1, one[1], 1, one[3]])
assert np.all(np.abs(other - one) < 1e-3 * err_phys)


# Meaning of the correlation: refit with Rc held at a chosen value
def forced(rc):
    data = device(wide)
    sol = optimize.least_squares(
        lambda p: (device(wide, rc, p[0], p[1], 1e15 * p[2]) - data) / SIGMA,
        [MU, VD, N0 / 1e15], jac="3-point", x_scale=[0.1, 1, 1],
        xtol=1e-13, ftol=1e-15, gtol=1e-13)
    return sol.x, SIGMA * np.sqrt(np.mean(sol.fun**2))


J = complex_step_jacobian(wide) / SIGMA
cov_wide = np.linalg.inv(J.T @ J)
slope = cov_wide[0, 1] / cov_wide[0, 0]
slope_refit = np.log(forced(RC + 2)[0][0] / forced(RC - 2)[0][0]) / 4
assert abs(slope_refit / slope - 1) < 0.01
no_contact, no_contact_rms = forced(0.0)


# Monte Carlo recovery
def monte_carlo(V, runs=1000):
    J = complex_step_jacobian(V) / SIGMA
    cov = np.linalg.inv(J.T @ J)
    thetas, covered, chi = [], 0, 0.0
    for _ in range(runs):
        R = device(V) + SIGMA * rng.standard_normal(V.size)
        theta, c, chi2, _n = fit(V, R)
        thetas.append(theta)
        covered += abs(theta[0] - RC) < np.sqrt(c[0, 0])
        chi += chi2
    dev = (np.array(thetas) - truth) * SIGN
    sd, sd_mc = np.sqrt(np.diag(cov)), dev.std(axis=0, ddof=1)
    c, c_mc = correlation(cov), np.corrcoef(dev.T)
    assert np.all(np.abs(sd_mc / sd - 1) < 0.12)      # about 5 sampling errors
    assert np.all(np.abs(c_mc - c) < 4.5 * (1 - c**2) / np.sqrt(runs) + 0.01)
    assert np.all(np.abs(dev.mean(axis=0)) < 0.25 * sd)
    assert abs(covered / runs - special.erf(1 / np.sqrt(2))) < 0.07
    assert abs(chi / runs - (V.size - 4)) < 2.5
    return sd, sd_mc, c, c_mc, dev.mean(axis=0), covered / runs, chi / runs


results = {"wide": monte_carlo(wide), "narrow": monte_carlo(narrow)}
X_narrow = 6 / V0
closed_narrow = window(X_narrow)[0] * SIGMA / np.sqrt(narrow.size)
assert abs(closed_narrow / results["narrow"][0][0] - 1) < 0.10  # end points


# Neglected effects: make data that contain them, fit the simple model
def from_density(n_total):
    return RC + L / (W * e * MU * n_total)


u, ng = wide - VD, C * (wide - VD) / e
v_fermi = 1e6
a_q, b_q = e / C, hbar * v_fermi * np.sqrt(np.pi) / e
n_q = ((-b_q + np.sqrt(b_q**2 + 4 * a_q * np.abs(u))) / (2 * a_q))**2
assert np.allclose(a_q * n_q + b_q * np.sqrt(n_q), np.abs(u), atol=1e-9)

spread = N0 * np.sqrt(np.pi / 2)          # gives mean |density| n0 at VD


def puddle_density(n):
    return (spread * np.sqrt(2 / np.pi) * np.exp(-n**2 / (2 * spread**2))
            + n * special.erf(n / (spread * np.sqrt(2))))


direct = integrate.quad(lambda z: abs(0.7 + z) * np.exp(-z * z / 2)
                        / np.sqrt(2 * np.pi), -10, 10, points=[-0.7])[0]
assert abs(direct - puddle_density(0.7 * spread) / spread) < 1e-8

rho_s, r_junction = 60.0, 100.0
cases = {
    "quantum capacitance": from_density(np.hypot(N0, n_q)),
    "Gaussian puddles": from_density(puddle_density(ng)),
    "junction, one side": device(wide) + r_junction
    * (1 + np.tanh(u / V0)) / 2,
    "constant resistivity": device(wide) + rho_s * L / W,
    "capacitance +5%": device(wide, cap=1.05 * C)}
fits = {}
for name, data in cases.items():
    theta, _c, chi2, _n = fit(wide, data)
    fits[name] = (physical(theta), SIGMA * np.sqrt(chi2 / wide.size))
p = fits["constant resistivity"][0]
assert np.allclose(p, [RC + rho_s * L / W, MU, VD, N0], rtol=1e-6)
p = fits["capacitance +5%"][0]
assert np.allclose(p, [RC, 1.05 * MU, VD, N0 / 1.05], rtol=1e-6)

# Two channel lengths separate contacts from constant resistivity
long_data = device(wide, length=2 * L) + rho_s * 2 * L / W
rc_short = fits["constant resistivity"][0][0]
rc_long = fit(wide, long_data)[0][0]
rc_zero = 2 * rc_short - rc_long
assert abs(rc_zero - RC) < 1e-3

kt = sc.k * 300
fermi = integrate.quad(lambda x: x / (np.exp(x) + 1), 0, 60)[0]
n_thermal = 4 / np.pi * (kt / (hbar * v_fermi))**2 * fermi
assert abs(n_thermal / (np.pi / 3 * (kt / (hbar * v_fermi))**2) - 1) < 1e-7
n_max = np.abs(ng).max()
path = hbar * np.sqrt(np.pi * n_max) * MU / e
kl = np.pi * N0 * hbar * MU / e

print(f"L, W, oxide: {L*1e6:.1f} um, {W*1e6:.1f} um, {t_ox*1e9:.0f} nm;"
      f" permittivity {eps_r:.1f}")
print(f"True Rc {RC:.0f} ohm, mu {MU*1e4:.0f} cm2/Vs, VD {VD:.1f} V,"
      f" n0 {N0/1e4:.2e} cm^-2")
print(f"Noise {SIGMA:.0f} ohm, points {wide.size}")
print(f"C {C*1e5:.2f} nF/cm2; C/e {C/e/1e4:.3e} cm^-2/V; v0 {V0:.3f} V")
print(f"A {np.exp(truth[1]):.0f} ohm V; peak R {device(VD):.1f} ohm")
print(f"R at -50 V {device(-50.0):.1f} ohm; at 50 V {device(50.0):.1f} ohm")
print(f"One fit: Rc {one[0]:.2f} +- {err[0]:.2f} ohm")
print(f"One fit: mu {one[1]*1e4:.1f} +- {err_phys[1]*1e4:.1f} cm2/Vs")
print(f"One fit: VD {one[2]:.4f} +- {err[2]:.4f} V")
print(f"One fit: n0 {one[3]/1e4:.4e} +- {err_phys[3]/1e4:.1e} cm^-2")
print(f"One fit: chi-square {chi_one:.1f}, iterations {iterations}")
print("Symmetric sweep: X, sqrt(N) err(Rc)/sigma, corr Rc-mu, Rc-n0, mu-n0")
for X in (0.5, 1, 2, 5, 10, 20):
    f = window(X)
    print(f"  {X:5.1f} {f[0]:9.3f} {f[1]:8.4f} {f[2]:8.4f} {f[3]:8.4f}")
print(f"Narrow-sweep coefficient by projection: {law:.4f}")
for name, (sd, sm, c, cm, bias, cover, chi) in results.items():
    print(f"{name}: err Rc {sd[0]:.2f} ohm, Monte Carlo {sm[0]:.2f}")
    print(f"  err mu {100*sd[1]:.3f} %, Monte Carlo {100*sm[1]:.3f}")
    print(f"  err VD {sd[2]:.4f} V, Monte Carlo {sm[2]:.4f}")
    print(f"  err n0 {100*sd[3]:.3f} %, Monte Carlo {100*sm[3]:.3f}")
    print(f"  corr Rc-mu {c[0,1]:.4f}, Monte Carlo {cm[0,1]:.4f}")
    print(f"  corr Rc-n0 {c[0,3]:.4f}, Monte Carlo {cm[0,3]:.4f}")
    print(f"  corr mu-n0 {c[1,3]:.4f}, Monte Carlo {cm[1,3]:.4f}")
    print(f"  corr Rc-VD {c[0,2]:.4f}; mean Rc bias {bias[0]:.2f} ohm")
    print(f"  coverage {cover:.3f}; mean chi-square {chi:.2f}")
print(f"Narrow X {X_narrow:.3f}; closed-form err Rc {closed_narrow:.2f} ohm")
print(f"d ln(mu)/dRc: {slope:.4e} per ohm; refit {slope_refit:.4e}")
print(f"Rc forced to 0: mu {no_contact[0]*1e4:.0f} cm2/Vs,"
      f" n0 {abs(no_contact[2])*1e11:.2e} cm^-2, rms {no_contact_rms:.1f} ohm")
print("Neglected effect: Rc ohm, mu cm2/Vs, VD V, n0 cm^-2, rms misfit ohm")
for name, (p, rms) in fits.items():
    print(f"  {name}: {p[0]:.1f}, {p[1]*1e4:.0f}, {p[2]:.2f},"
          f" {p[3]/1e4:.2e}, {rms:.2f}")
print(f"Assumed: resistivity {rho_s:.0f} ohm, junction {r_junction:.0f} ohm")
print(f"Rc fitted at L, 2L: {rc_short:.1f}, {rc_long:.1f} ohm;"
      f" at zero length {rc_zero:.1f} ohm")
print(f"Thermal electrons+holes, 300 K: {n_thermal/1e4:.2e} cm^-2;"
      f" in quadrature with n0 {np.hypot(N0, n_thermal)/1e4:.2e}")
print(f"Largest gate density {n_max/1e4:.2e} cm^-2; mean free path there"
      f" {path*1e9:.0f} nm")
print(f"kF times mean free path at n0: {kl:.2f}")
print(f"Largest oxide field {np.abs(wide).max()/t_ox/1e8:.2f} MV/cm")
print("all assertions hold")
```

It prints:

```
L, W, oxide: 5.0 um, 2.0 um, 300 nm; permittivity 4.0
True Rc 500 ohm, mu 5000 cm2/Vs, VD 5.0 V, n0 5.00e+11 cm^-2
Noise 10 ohm, points 101
C 11.81 nF/cm2; C/e 7.368e+10 cm^-2/V; v0 6.786 V
A 42353 ohm V; peak R 6741.5 ohm
R at -50 V 1264.3 ohm; at 50 V 1430.7 ohm
One fit: Rc 501.40 +- 2.86 ohm
One fit: mu 5005.4 +- 8.8 cm2/Vs
One fit: VD 4.9875 +- 0.0067 V
One fit: n0 4.9957e+11 +- 8.8e+08 cm^-2
One fit: chi-square 84.5, iterations 4
Symmetric sweep: X, sqrt(N) err(Rc)/sigma, corr Rc-mu, Rc-n0, mu-n0
    0.5   701.795   0.9999  -0.9991  -0.9996
    1.0    73.105   0.9989  -0.9914  -0.9964
    2.0    14.125   0.9920  -0.9564  -0.9832
    5.0     4.027   0.9531  -0.8493  -0.9485
   10.0     2.399   0.8894  -0.7438  -0.9192
   20.0     1.745   0.8007  -0.6366  -0.8931
Narrow-sweep coefficient by projection: 34.9999
wide: err Rc 2.86 ohm, Monte Carlo 2.87
  err mu 0.176 %, Monte Carlo 0.176
  err VD 0.0067 V, Monte Carlo 0.0066
  err n0 0.176 %, Monte Carlo 0.175
  corr Rc-mu 0.9186, Monte Carlo 0.9197
  corr Rc-n0 -0.7865, Monte Carlo -0.7849
  corr mu-n0 -0.9307, Monte Carlo -0.9287
  corr Rc-VD 0.0166; mean Rc bias 0.10 ohm
  coverage 0.675; mean chi-square 96.87
narrow: err Rc 101.48 ohm, Monte Carlo 102.02
  err mu 2.772 %, Monte Carlo 2.775
  err VD 0.0035 V, Monte Carlo 0.0035
  err n0 1.170 %, Monte Carlo 1.167
  corr Rc-mu 0.9992, Monte Carlo 0.9992
  corr Rc-n0 -0.9938, Monte Carlo -0.9939
  corr mu-n0 -0.9974, Monte Carlo -0.9975
  corr Rc-VD -0.0000; mean Rc bias -0.91 ohm
  coverage 0.687; mean chi-square 96.40
Narrow X 0.884; closed-form err Rc 104.50 ohm
d ln(mu)/dRc: 5.6562e-04 per ohm; refit 5.6562e-04
Rc forced to 0: mu 3811 cm2/Vs, n0 6.31e+11 cm^-2, rms 159.6 ohm
Neglected effect: Rc ohm, mu cm2/Vs, VD V, n0 cm^-2, rms misfit ohm
  quantum capacitance: 492.1, 4940, 5.00, 5.05e+11, 1.69
  Gaussian puddles: 295.9, 4169, 5.00, 5.73e+11, 40.19
  junction, one side: 528.0, 4947, 5.19, 5.04e+11, 35.84
  constant resistivity: 650.0, 5000, 5.00, 5.00e+11, 0.00
  capacitance +5%: 500.0, 5250, 5.00, 4.76e+11, 0.00
Assumed: resistivity 60 ohm, junction 100 ohm
Rc fitted at L, 2L: 650.0, 800.0 ohm; at zero length 500.0 ohm
Thermal electrons+holes, 300 K: 1.62e+11 cm^-2; in quadrature with n0 5.25e+11
Largest gate density 4.05e+12 cm^-2; mean free path there 117 nm
kF times mean free path at n0: 5.17
Largest oxide field 1.67 MV/cm
all assertions hold
```
